# Recoupling by Continuous Irradiation under Magic-Angle Spinning: Rotary Resonance and HORROR: verification in Python

```python
"""Rotary-resonance and HORROR recoupling under magic-angle spinning.

Result under test: with rf nutation w1 = n*wr along x, the first-order
effective Hamiltonian in the rf frame is
  irradiated spin S:  Re A(n) Sz - Im A(n) Sy,  A(n) = wS(n) + 2 Iz wIS(n)
  like-spin pair:     3/2 [Re wD(2n) (I1z I2z - I1y I2y)
                           - Im wD(2n) (I1z I2y + I1y I2z)]
where w(m) is the m-th rotor harmonic of an anisotropic frequency, nonzero
only for |m| = 1, 2.  The reference is direct propagation under the full
time-dependent Hamiltonian.  Energies are in eV (hbar times frequency);
rotor phase = wr*t is the time variable.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, logm

# ---------- spin operators for two spins 1/2 ----------
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.array([[1, 0], [0, -1]], complex) / 2
one = np.eye(2)
I1x, I1y, I1z = [np.kron(s, one) for s in (sx, sy, sz)]
I2x, I2y, I2z = [np.kron(one, s) for s in (sx, sy, sz)]
Fx = I1x + I2x
DOT = I1x @ I2x + I1y @ I2y + I1z @ I2z
LIKE = 3 * I1z @ I2z - DOT
HET = 2 * I1z @ I2z            # spin 1 is I, spin 2 is the irradiated S

# ---------- rotor modulation from its definition ----------
MAGIC = np.arccos(1 / np.sqrt(3))
STEPS = 800
DPHASE = 4 * np.pi / STEPS     # the grid spans two rotor periods
PHASE = (np.arange(STEPS) + 0.5) * DPHASE
FIELD = np.array([np.sin(MAGIC) * np.cos(PHASE),
                  -np.sin(MAGIC) * np.sin(PHASE),
                  np.cos(MAGIC) * np.ones(STEPS)])


def modulation(tensor):
    return np.einsum('it,ij,jt->t', FIELD, tensor, FIELD)


def dipole_tensor(b, beta, gamma):
    u = np.array([np.sin(beta) * np.cos(gamma),
                  np.sin(beta) * np.sin(gamma), np.cos(beta)])
    return b * (3 * np.outer(u, u) - np.eye(3)) / 2


def harmonic(tensor, m):
    """Derived formula for the rotor harmonic, m >= 0; zero unless m is 1 or 2."""
    if m == 1:
        return np.sqrt(2) / 3 * (tensor[0, 2] + 1j * tensor[1, 2])
    if m == 2:
        return (tensor[0, 0] - tensor[1, 1] + 2j * tensor[0, 1]) / 6
    return 0j


# ---------- full propagation over two rotor periods ----------
def propagate(terms, rf, spin_energy):
    """terms: list of (frequency on the phase grid, operator)."""
    ham = np.zeros((STEPS, 4, 4), complex) + rf / spin_energy
    for freq, op in terms:
        ham += (freq / spin_energy)[:, None, None] * op
    val, vec = np.linalg.eigh(ham)
    pieces = (vec * np.exp(-1j * val * DPHASE)[:, None, :]) \
        @ vec.conj().transpose(0, 2, 1)
    total = np.eye(4, dtype=complex)
    for piece in pieces:
        total = piece @ total
    return total


def signal(u, start, detect, count):
    """Normalised expectation value at 0, 2, 4, ... rotor periods."""
    rho, out = start.copy(), []
    for _ in range(count + 1):
        out.append(np.trace(detect @ rho).real)
        rho = u @ rho @ u.conj().T
    return np.array(out) / np.trace(start @ start).real


# ---------- model parameters ----------
spin = 2.5e-10                          # hbar * wr, eV
r_like, r_het = 3.0, 2.0                # angstrom
beta, gamma = np.radians(60), np.radians(30)
g_p = const.physical_constants['proton gyromag. ratio'][0]
g_s = g_p / 4
a0 = const.physical_constants['Bohr radius'][0]
hartree = const.physical_constants['Hartree energy in eV'][0]


def coupling_atomic(g1, g2, r):
    unit = const.e / const.m_e
    return -const.fine_structure**2 * (g1 / unit) * (g2 / unit) \
        / (r * const.angstrom / a0)**3 * hartree


def coupling_si(g1, g2, r):
    return -const.mu_0 / (4 * np.pi) * g1 * g2 * const.hbar**2 \
        / (r * const.angstrom)**3 / const.e


b_like = coupling_atomic(g_p, g_p, r_like)
b_het = coupling_atomic(g_p, g_s, r_het)
assert np.isclose(b_like, coupling_si(g_p, g_p, r_like), rtol=1e-7, atol=0)
assert np.isclose(b_het, coupling_si(g_p, g_s, r_het), rtol=1e-7, atol=0)

shift = 1e-12 * np.array([[2., 3., 5.], [3., -8., -2.], [5., -2., 6.]])
shift_b = shift[::-1, ::-1].copy()      # a second, different shift tensor
d_like = dipole_tensor(b_like, beta, gamma)
d_het = dipole_tensor(b_het, beta, gamma)

# ---------- harmonics: quadrature against formulas ----------
for tensor in (shift, shift_b, d_like, d_het):
    w = modulation(tensor)
    for m in range(5):
        numeric = np.mean(w * np.exp(-1j * m * PHASE))
        assert abs(numeric - harmonic(tensor, m)) < 1e-10 * np.abs(tensor).max()
cos_angle = (np.cos(MAGIC) * np.cos(beta)
             + np.sin(MAGIC) * np.sin(beta) * np.cos(PHASE + gamma))
w_angle = b_like * (3 * cos_angle**2 - 1) / 2
closed = {1: np.sqrt(2) / 4 * b_like * np.sin(2 * beta) * np.exp(1j * gamma),
          2: b_like / 4 * np.sin(beta)**2 * np.exp(2j * gamma)}
for m in (1, 2):
    numeric = np.mean(w_angle * np.exp(-1j * m * PHASE))
    assert abs(numeric - closed[m]) < 1e-10 * abs(b_like)

# ---------- effective Hamiltonians from the full propagator ----------
flat = np.ones(STEPS)
offset, j_const = 3e-12, 1e-12          # isotropic terms, used in tests only
het_terms = [(modulation(shift), I2z), (modulation(d_het), HET)]
like_terms = [(modulation(d_like), LIKE)]
like_shift_terms = like_terms + [(modulation(shift), I1z),
                                 (modulation(shift_b), I2z)]


def formula_het(n):
    ws, wd = harmonic(shift, n), harmonic(d_het, n)
    return (ws.real * I2z - ws.imag * I2y
            + 2 * I1z @ (wd.real * I2z - wd.imag * I2y))


def formula_like(n):
    wa, wb = harmonic(shift, n), harmonic(shift_b, n)
    wd = harmonic(d_like, 2 * n)
    return (wa.real * I1z - wa.imag * I1y + wb.real * I2z - wb.imag * I2y
            + 1.5 * wd.real * (I1z @ I2z - I1y @ I2y)
            - 1.5 * wd.imag * (I1z @ I2y + I1y @ I2z) + j_const * DOT)


def deviation(terms, rf_op, n, expected, factor):
    rate = factor * spin
    u = propagate(terms, n * rate * rf_op, rate)
    u = expm(4j * np.pi * n * rf_op) @ u
    effective = 1j * logm(u) / (4 * np.pi) * rate
    return np.linalg.norm(effective - expected) / abs(b_like)


het_test = het_terms + [(offset * flat, I2z), (j_const * flat, HET)]
like_test = like_shift_terms + [(offset * flat, I1z + I2z),
                                (j_const * flat, DOT)]
cases = [(het_test, I2x, n, formula_het(n)) for n in (0.5, 1, 1.5, 2, 3)]
cases += [(like_test, Fx, n, formula_like(n)) for n in (0.5, 1, 1.5, 2)]
worst = np.zeros(3)
for case in cases:
    err = np.array([deviation(*case, f) for f in (4, 8, 16)])
    # first-order theory: the error halves when the spinning rate doubles;
    # 1e-4 allows for the finite time step
    assert err[1] < 0.55 * err[0] + 1e-4 and err[2] < 0.55 * err[1] + 1e-4
    assert err[2] < 0.02
    worst = np.maximum(worst, err)

# ---------- spin-lock decay at rotary resonance ----------
count = 20
periods = 2 * np.arange(count + 1)
angle = 2 * np.pi * periods / spin      # multiplies an energy in eV
A, lock_full, lock_formula = {}, {}, {}
for n in (1, 2):
    A[n] = [abs(harmonic(shift, n) + s * harmonic(d_het, n)) for s in (1, -1)]
    lock_formula[n] = sum(np.cos(a * angle) for a in A[n]) / 2
    u = propagate(het_terms, n * spin * I2x, spin)
    lock_full[n] = signal(u, I2x, I2x, count)
    assert np.max(np.abs(lock_full[n] - lock_formula[n])) < 0.03

# ---------- where recoupling happens and where it does not ----------
min_het, min_like = {}, {}
for n in (0.5, 0.75, 1, 1.5, 2, 3):
    u = propagate(het_terms, n * spin * I2x, spin)
    min_het[n] = signal(u, I2x, I2x, count).min()
    u = propagate(like_terms, n * spin * Fx, spin)
    min_like[n] = signal(u, Fx, Fx, count).min()
    assert (min_het[n] < 0.5) if n in (1, 2) else (min_het[n] > 0.95)
    assert (min_like[n] < 0.5) if n in (0.5, 1) else (min_like[n] > 0.95)

# ---------- HORROR polarisation transfer ----------
q = 1.5 * abs(harmonic(d_like, 1))
q_one = 1.5 * abs(harmonic(d_like, 2))
transfer_formula = -(1 - np.cos(q * angle)) / 2
u = propagate(like_terms, 0.5 * spin * Fx, spin)
transfer_full = signal(u, I1x, I2x, count)
u = propagate(like_shift_terms, 0.5 * spin * Fx, spin)
transfer_shift = signal(u, I1x, I2x, count)
assert np.max(np.abs(transfer_full - transfer_formula)) < 0.03
assert np.max(np.abs(transfer_shift - transfer_formula)) < 0.03
best = int(np.argmin(transfer_formula))

gamma_curves = []
for g in np.radians([0, 45, 90, 200]):
    terms = [(modulation(dipole_tensor(b_like, beta, g)), LIKE)]
    u = propagate(terms, 0.5 * spin * Fx, spin)
    gamma_curves.append(signal(u, I1x, I2x, count))
gamma_spread = np.ptp(np.array(gamma_curves), axis=0).max()
assert gamma_spread < 0.03

# powder average over cos(beta) in (0, 1); full propagation at one gamma only
node, weight = np.polynomial.legendre.leggauss(24)
node, weight = (node + 1) / 2, weight / 2
powder_formula, powder_full = np.zeros(count + 1), np.zeros(count + 1)
for c, wt in zip(node, weight):
    bt = np.arccos(c)
    rate = 1.5 * np.sqrt(2) / 4 * abs(b_like * np.sin(2 * bt))
    powder_formula -= wt * (1 - np.cos(rate * angle)) / 2
    terms = [(modulation(dipole_tensor(b_like, bt, gamma)), LIKE)]
    u = propagate(terms, 0.5 * spin * Fx, spin)
    powder_full += wt * signal(u, I1x, I2x, count)
assert np.max(np.abs(powder_full - powder_formula)) < 0.03
best_powder = int(np.argmin(powder_formula))

# ---------- rf mismatch, tested in the fast-spinning limit ----------
fast = 10 * spin
long_count = 150
long_angle = 4 * np.pi * np.arange(long_count + 1) / fast
delta = q / 2
total = np.hypot(q, 2 * delta)
expected = -(q / total)**2 * (1 - np.cos(total * long_angle)) / 2
u = propagate(like_terms, (0.5 * fast + delta) * Fx, fast)
mismatch_full = signal(u, I1x, I2x, long_count)
assert np.max(np.abs(mismatch_full - expected)) < 0.02
delta_r = 3e-12
expected = np.zeros(long_count + 1)
for a in A[1]:
    tot = np.hypot(a, delta_r)
    expected += (delta_r**2 + a**2 * np.cos(tot * long_angle)) / tot**2 / 2
u = propagate(het_terms, (fast + delta_r) * I2x, fast)
assert np.max(np.abs(signal(u, I2x, I2x, long_count) - expected)) < 0.02

# ---------- printed results ----------
to_hz = const.e / const.h


def cplx(z):
    return f"{z.real:.3e} {z.imag:+.3e} i eV"


print(f"spinning energy hbar*wr: {spin:.2e} eV = {spin * to_hz:.0f} Hz")
print(f"like pair distance {r_like:.1f} angstrom, b = {b_like:.4e} eV")
print(f"I-S distance {r_het:.1f} angstrom, b = {b_het:.4e} eV")
print(f"gyromagnetic ratio of S / proton: {g_s / g_p:.2f}")
print(f"beta = {np.degrees(beta):.0f} deg, gamma = {np.degrees(gamma):.0f} deg")
for label, row in zip("xyz", shift):
    print(f"shift tensor row {label}: " + ", ".join(f"{v:.1e}" for v in row), "eV")
for m in (1, 2):
    print(f"shift harmonic m={m}: {cplx(harmonic(shift, m))}")
    print(f"I-S dipolar harmonic m={m}: {cplx(harmonic(d_het, m))}")
    print(f"like-spin dipolar harmonic m={m}: {cplx(harmonic(d_like, m))}")
for n in (1, 2):
    for name, a in zip(("+", "-"), A[n]):
        print(f"n={n}: |A{name}| = {a:.3e} eV = {a * to_hz:.0f} Hz")
    k = int(np.argmin(lock_formula[n]))
    print(f"n={n}: spin-lock signal after {periods[k]} rotor periods: "
          f"formula {lock_formula[n][k]:.3f}, full {lock_full[n][k]:.3f}")
print(f"HORROR n=1/2: q = {q:.3e} eV = {q * to_hz:.0f} Hz")
print(f"like pair n=1: 3/2|wD(2)| = {q_one:.3e} eV = {q_one * to_hz:.0f} Hz")
print(f"HORROR full-transfer time: {spin / (2 * q):.2f} rotor periods")
print(f"HORROR transfer after {periods[best]} rotor periods: formula "
      f"{transfer_formula[best]:.3f}, full {transfer_full[best]:.3f}")
print(f"same, full with both shift tensors: {transfer_shift[best]:.3f}")
print(f"largest spread of transfer over four gamma values: {gamma_spread:.4f}")
print(f"transfer averaged over beta at one gamma, best at {periods[best_powder]} rotor periods: formula "
      f"{powder_formula[best_powder]:.3f}, full {powder_full[best_powder]:.3f}")
print(f"HORROR mismatch that halves the transfer: {delta:.3e} eV")
print(f"largest transfer at that mismatch, 10x spinning, full: "
      f"{mismatch_full.min():.3f}")
print(f"lowest full spin-lock signal, sampled every two periods, within {periods[-1]} rotor periods:")
for n in min_het:
    print(f"  n={n}: I-S system {min_het[n]:.3f}, like pair {min_like[n]:.3f}")
print("worst Frobenius-norm error of effective Hamiltonian / |b like|, spinning x4, x8, x16: "
      + ", ".join(f"{e:.5f}" for e in worst))
print("all good")
```

Printed output:

```
spinning energy hbar*wr: 2.50e-10 eV = 60450 Hz
like pair distance 3.0 angstrom, b = -1.8399e-11 eV
I-S distance 2.0 angstrom, b = -1.5524e-11 eV
gyromagnetic ratio of S / proton: 0.25
beta = 60 deg, gamma = 30 deg
shift tensor row x: 2.0e-12, 3.0e-12, 5.0e-12 eV
shift tensor row y: 3.0e-12, -8.0e-12, -2.0e-12 eV
shift tensor row z: 5.0e-12, -2.0e-12, 6.0e-12 eV
shift harmonic m=1: 2.357e-12 -9.428e-13 i eV
I-S dipolar harmonic m=1: -4.116e-12 -2.377e-12 i eV
like-spin dipolar harmonic m=1: -4.879e-12 -2.817e-12 i eV
shift harmonic m=2: 1.667e-12 +1.000e-12 i eV
I-S dipolar harmonic m=2: -1.455e-12 -2.521e-12 i eV
like-spin dipolar harmonic m=2: -1.725e-12 -2.988e-12 i eV
n=1: |A+| = 3.757e-12 eV = 908 Hz
n=1: |A-| = 6.630e-12 eV = 1603 Hz
n=1: spin-lock signal after 22 rotor periods: formula -0.675, full -0.675
n=2: |A+| = 1.535e-12 eV = 371 Hz
n=2: |A-| = 4.706e-12 eV = 1138 Hz
n=2: spin-lock signal after 30 rotor periods: formula -0.259, full -0.259
HORROR n=1/2: q = 8.450e-12 eV = 2043 Hz
like pair n=1: 3/2|wD(2)| = 5.175e-12 eV = 1251 Hz
HORROR full-transfer time: 14.79 rotor periods
HORROR transfer after 14 rotor periods: formula -0.993, full -0.993
same, full with both shift tensors: -0.992
largest spread of transfer over four gamma values: 0.0006
transfer averaged over beta at one gamma, best at 16 rotor periods: formula -0.731, full -0.731
HORROR mismatch that halves the transfer: 4.225e-12 eV
largest transfer at that mismatch, 10x spinning, full: -0.499
lowest full spin-lock signal, sampled every two periods, within 40 rotor periods:
  n=0.5: I-S system 1.000, like pair -0.985
  n=0.75: I-S system 0.984, like pair 1.000
  n=1: I-S system -0.675, like pair -0.999
  n=1.5: I-S system 1.000, like pair 1.000
  n=2: I-S system -0.259, like pair 1.000
  n=3: I-S system 1.000, like pair 1.000
worst Frobenius-norm error of effective Hamiltonian / |b like|, spinning x4, x8, x16: 0.00222, 0.00111, 0.00056
all good
```
